# Fourth-power heat flux across an interface and its linearisation: a program that tests the result

```python
"""
Result under test: if q = A (T1^4 - T2^4), T = (T1+T2)/2, D = T1-T2, then
    q / (4 A T^3 D) = 1 + D^2 / (4 T^2)      exactly.
q: net interface heat flux; T1, T2: temperatures of phonons arriving from
side 1 (aluminium) and side 2 (silicon); A: coefficient of a diffuse interface.
S: sum over three acoustic branches of 1/speed^2. All quantities are in SI.
Flux and conductance are integrated over frequency from Bose occupations,
without use of the fourth-power law, and compared with the closed formulas.
"""
import numpy as np
import sympy as sp
from scipy.constants import hbar, h, k as kB, e as qe, pi
from scipy.optimize import brentq

# Rough typical sound speeds (one longitudinal, two transverse branches), m/s
v_al = np.array([6400.0, 3100.0, 3100.0])
v_si = np.array([9000.0, 5400.0, 5400.0])
# Rough zone-edge phonon energies for the dispersion estimate, eV
edge_al = np.array([0.040, 0.024, 0.024])
edge_si = np.array([0.050, 0.018, 0.018])
T1, T2 = 8.0, 4.0


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def mesh(upper, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * upper * (x + 1), 0.5 * upper * w


def bose(omega, T):
    if T == 0:
        return np.zeros_like(omega)
    x = hbar * omega / (kB * T)
    return np.exp(-x) / (-np.expm1(-x))


def bose_slope(omega, T):
    x = hbar * omega / (kB * T)
    return x / T * np.exp(-x) / np.expm1(-x)**2


def k_squared(omega, speeds, edges, dispersive):
    """Sum of squared wave numbers over the branches of one solid."""
    total = np.zeros_like(omega)
    for v, edge in zip(speeds, edges):
        if dispersive:
            top = edge * qe / hbar
            total += (top / v * np.arcsin(omega / top))**2
        else:
            total += (omega / v)**2
    return total


def spectrum(Tmax, dispersive, n):
    upper = 0.018 * qe / hbar if dispersive else 45 * kB * Tmax / hbar
    omega, w = mesh(upper, n)
    m1 = k_squared(omega, v_al, edge_al, dispersive)
    m2 = k_squared(omega, v_si, edge_si, dispersive)
    return omega, w, m1, m2


def flux(Ta, Tb, dispersive=False, n=200):
    omega, w, m1, m2 = spectrum(max(Ta, Tb), dispersive, n)
    dn = bose(omega, Ta) - bose(omega, Tb)
    return np.sum(w * hbar * omega * dn * m1 * m2 / (m1 + m2)) / (8 * pi**2)


def conductance(T, dispersive=False, n=200):
    omega, w, m1, m2 = spectrum(T, dispersive, n)
    g = hbar * omega * bose_slope(omega, T) * m1 * m2 / (m1 + m2)
    return np.sum(w * g) / (8 * pi**2)


# Closed formula for the coefficient
S1, S2 = np.sum(v_al**-2), np.sum(v_si**-2)
prefactor = pi**2 * kB**4 / (120 * hbar**3)
A = prefactor * S1 * S2 / (S1 + S2)

# Exact algebra, by symbolic expansion
t, d = sp.symbols("t d", positive=True)
assert sp.expand((t + d/2)**4 - (t - d/2)**4
                 - 4*t**3*d*(1 + d**2/(4*t**2))) == 0

# Incident flux of one branch from the integral over the k-space hemisphere
v = v_al[1]
kk, wk = mesh(45 * kB * T1 / (hbar * v), 200)
mu, wmu = mesh(1.0, 20)
integrand = np.outer(v * mu, hbar * v * kk * bose(v * kk, T1) * kk**2)
branch_flux = wmu @ integrand @ wk * 2 * pi / (2 * pi)**3
assert close(branch_flux, prefactor * T1**4 / v**2, 1e-9)

# Coefficient and conductance against frequency quadrature
q = flux(T1, T2)
T, D = (T1 + T2) / 2, T1 - T2
G = conductance(T)
assert close(q, A * (T1**4 - T2**4), 1e-9)
assert close(G, 4 * A * T**3, 1e-9)

# The correction factor, from small differences up to a cold side at zero
table = []
for ratio in (0.2, 0.5, 1.0, 2.0):
    step = ratio * T
    f = flux(T + step/2, T - step/2) / (G * step)
    assert close(f, 1 + step**2 / (4 * T**2), 1e-8)
    table.append((ratio, f))
factor = q / (G * D)
assert close(factor, 1 + D**2 / (4 * T**2), 1e-8)

# Linearising at either side instead of at the mean
cold_ratio = q / (conductance(T2) * D)
hot_ratio = q / (conductance(T1) * D)
rc, rh = D / T2, D / T1
assert close(cold_ratio, 1 + 1.5*rc + rc**2 + rc**3/4, 1e-8)
assert close(hot_ratio, 1 - 1.5*rh + rh**2 - rh**3/4, 1e-8)

# Energy balance with one shared outgoing occupation
omega, w, m1, m2 = spectrum(T1, False, 200)
n1, n2 = bose(omega, T1), bose(omega, T2)
n_out = (S1 * n1 + S2 * n2) / (S1 + S2)
loss1 = np.sum(w * hbar * omega * m1 * (n1 - n_out)) / (8 * pi**2)
gain2 = np.sum(w * hbar * omega * m2 * (n_out - n2)) / (8 * pi**2)
assert close(loss1, gain2, 1e-9) and close(loss1, A*(T1**4-T2**4), 1e-9)


def local_temperature(occupation):
    """Temperature whose equilibrium energy density matches the occupation."""
    energy = np.sum(w * omega**3 * occupation)
    return brentq(lambda x: np.sum(w * omega**3 * bose(omega, x)) / energy - 1,
                  1.0, 12.0, xtol=1e-12)


L1 = local_temperature((n1 + n_out) / 2)
L2 = local_temperature((n2 + n_out) / 2)
A_local = q / (L1**4 - L2**4)
assert close(A_local, 2 * A, 1e-7)
TL, DL = (L1 + L2) / 2, L1 - L2
local_factor = q / (2 * conductance(TL) * DL)
assert close(local_factor, 1 + DL**2 / (4 * TL**2), 1e-7)

# Mesh convergence
shift = abs(flux(T1, T2, n=400) / q - 1)
q_disp = flux(T1, T2, True)
shift_disp = abs(flux(T1, T2, True, 400) / q_disp - 1)
assert shift < 1e-9 and shift_disp < 1e-6
factor_disp = q_disp / (conductance(T, True) * D)

# Sizes of neglected effects; the material constants are rough
thickness, side = 2e-6, 10e-6
sigma_ep = 0.3e9        # electron-phonon constant, W m^-3 K^-5
resistivity = 3e-9      # cold aluminium film, ohm m
chip_area = 25e-6       # m^2
A_mount = A / 10        # a poorer joint below the chip
Te = (T1**5 + q / (sigma_ep * thickness))**0.2
electron_error = A * (Te**4 - T2**4) / q - 1
lorenz = pi**2 / 3 * (kB / qe)**2
kappa = lorenz * T1 / resistivity
film_drop = q * thickness / kappa
heat_cap = 2*pi**2*kB**4*T1**3 / (15*hbar**3) * np.sum(v_al**-3.0)
cap_sum = sum(np.sum(w * hbar * omega**3 * bose_slope(omega, T1))
              / (2 * pi**2 * s**3) for s in v_al)
assert close(heat_cap, cap_sum, 1e-9)
tau = heat_cap / (5 * sigma_ep * T1**4)
mean_path = v_al[1] * tau
x_peak = brentq(lambda x: 3 * (1 - np.exp(-x)) - x, 2, 4)
wavelength = h * v_al[1] / (x_peak * kB * T1)
power = q * side**2
chip_rise = (T2**4 + power / (A_mount * chip_area))**0.25 - T2

print(f"Al sound speeds, long./transv. (rough): {v_al[0]:.0f}, {v_al[1]:.0f} m/s")
print(f"Si sound speeds, long./transv. (rough): {v_si[0]:.0f}, {v_si[1]:.0f} m/s")
print(f"S of Al: {S1:.4e} s^2/m^2")
print(f"S of Si: {S2:.4e} s^2/m^2")
print(f"pi^2 kB^4/(120 hbar^3): {prefactor:.4e} W K^-4 s^-2")
print(f"Coefficient A: {A:.2f} W m^-2 K^-4")
print(f"Arriving phonons T1, T2: {T1:.1f}, {T2:.1f} K")
print(f"Mean T and difference D: {T:.1f}, {D:.1f} K")
print(f"Conductance at mean: {G:.4e} W m^-2 K^-1")
print(f"Linear flux: {G*D:.4e} W/m^2")
print(f"True flux: {q:.4e} W/m^2 = {q/1e4:.2f} W/cm^2")
print(f"Flux missed by linear law: {q-G*D:.4e} W/m^2")
print(f"True/linear flux, quadrature: {factor:.6f}")
print(f"1 + D^2/(4T^2): {1+D**2/(4*T**2):.6f}")
print(f"Shortfall relative to true flux: {100*(1-1/factor):.2f} %")
for ratio, f in table:
    print(f"D/T = {ratio:.1f}: true/linear flux = {f:.4f}")
print(f"True/linear, linearised at cold side: {cold_ratio:.4f}")
print(f"True/linear, linearised at hot side: {hot_ratio:.4f}")
print(f"Local energy-density temperatures: {L1:.3f}, {L2:.3f} K")
print(f"Local mean and difference: {TL:.3f}, {DL:.3f} K")
print(f"Coefficient for local temperatures: {A_local:.2f} W m^-2 K^-4")
print(f"True/linear flux, local temperatures: {local_factor:.4f}")
print(f"Flux shift, mesh 200 to 400, linear bands: {shift:.1e}")
print(f"Flux shift, mesh 200 to 400, sine bands: {shift_disp:.1e}")
print(f"Al zone edges, long./transv. (rough): {edge_al[0]*1e3:.0f}, {edge_al[1]*1e3:.0f} meV")
print(f"Si zone edges, long./transv. (rough): {edge_si[0]*1e3:.0f}, {edge_si[1]*1e3:.0f} meV")
print(f"Flux change from dispersion: {100*(q_disp/q-1):.2f} %")
print(f"True/linear flux with dispersion: {factor_disp:.4f}")
print(f"Heater thickness, side: {thickness*1e6:.0f}, {side*1e6:.0f} um")
print(f"Electron-phonon constant (rough): {sigma_ep:.1e} W m^-3 K^-5")
print(f"Electron temperature in heater: {Te:.3f} K")
print(f"Flux error if electron temperature is used: {100*electron_error:.2f} %")
print(f"Film resistivity (rough): {resistivity:.1e} ohm m")
print(f"Film thermal conductivity: {kappa:.1f} W m^-1 K^-1")
print(f"Upper estimate of drop through film: {film_drop:.4f} K")
print(f"Phonon mean free path in Al: {mean_path*1e6:.2f} um")
print(f"Phonon wavelength at spectral peak in Al: {wavelength*1e9:.1f} nm")
print(f"Heater power: {power*1e6:.1f} uW")
print(f"Chip area: {chip_area*1e6:.0f} mm^2")
print(f"Mount coefficient (chosen A/10): {A_mount:.2f} W m^-2 K^-4")
print(f"Warming of whole chip: {chip_rise*1e3:.3f} mK")
print("all tests passed")
```

It prints:

```
Al sound speeds, long./transv. (rough): 6400, 3100 m/s
Si sound speeds, long./transv. (rough): 9000, 5400 m/s
S of Al: 2.3253e-07 s^2/m^2
S of Si: 8.0933e-08 s^2/m^2
pi^2 kB^4/(120 hbar^3): 2.5481e+09 W K^-4 s^-2
Coefficient A: 152.98 W m^-2 K^-4
Arriving phonons T1, T2: 8.0, 4.0 K
Mean T and difference D: 6.0, 4.0 K
Conductance at mean: 1.3218e+05 W m^-2 K^-1
Linear flux: 5.2871e+05 W/m^2
True flux: 5.8745e+05 W/m^2 = 58.75 W/cm^2
Flux missed by linear law: 5.8745e+04 W/m^2
True/linear flux, quadrature: 1.111111
1 + D^2/(4T^2): 1.111111
Shortfall relative to true flux: 10.00 %
D/T = 0.2: true/linear flux = 1.0100
D/T = 0.5: true/linear flux = 1.0625
D/T = 1.0: true/linear flux = 1.2500
D/T = 2.0: true/linear flux = 2.0000
True/linear, linearised at cold side: 3.7500
True/linear, linearised at hot side: 0.4688
Local energy-density temperatures: 7.746, 6.402 K
Local mean and difference: 7.074, 1.344 K
Coefficient for local temperatures: 305.96 W m^-2 K^-4
True/linear flux, local temperatures: 1.0090
Flux shift, mesh 200 to 400, linear bands: 1.5e-14
Flux shift, mesh 200 to 400, sine bands: 2.7e-14
Al zone edges, long./transv. (rough): 40, 24 meV
Si zone edges, long./transv. (rough): 50, 18 meV
Flux change from dispersion: 0.78 %
True/linear flux with dispersion: 1.1128
Heater thickness, side: 2, 10 um
Electron-phonon constant (rough): 3.0e+08 W m^-3 K^-5
Electron temperature in heater: 8.047 K
Flux error if electron temperature is used: 2.54 %
Film resistivity (rough): 3.0e-09 ohm m
Film thermal conductivity: 65.1 W m^-1 K^-1
Upper estimate of drop through film: 0.0180 K
Phonon mean free path in Al: 0.75 um
Phonon wavelength at spectral peak in Al: 6.6 nm
Heater power: 58.7 uW
Chip area: 25 mm^2
Mount coefficient (chosen A/10): 15.30 W m^-2 K^-4
Warming of whole chip: 0.600 mK
all tests passed
```
